# Spinodal growth rates and the fastest wavelength in the Cahn–Hilliard equation: test program

```python
"""Early growth of composition waves in the Cahn-Hilliard equation.

Result under test: for F = integral of f(c) + kappa*|grad c|^2 and
dc/dt = div( M(c) grad(dF/dc) ), a small wave of wavenumber q grows at
    R(q) = -M q^2 (f'' + 2 kappa q^2),
so that for f'' < 0 the fastest wave has q_m^2 = -f''/(4 kappa).
c: Hf share of cations; f: free energy per volume; M: mobility;
kappa: gradient coefficient. Working units: nm, eV, s, K.
The example is a rough model of an amorphous HfO2-SiO2 film.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar

kB = const.k / const.e
GPA = 1e9 * 1e-27 / const.e          # one GPa in eV/nm^3

# Rough model inputs
T = 1273.0                            # anneal temperature, K
density = 25.0                        # cations per nm^3
omega = 0.45                          # regular-solution energy, eV
c0 = 0.40
D_cm2 = 1e-16                         # tracer diffusivity, cm^2/s
D = D_cm2 * 1e14                      # nm^2/s
film = 3.0                            # film thickness, nm
misfit = 0.05                         # linear misfit per unit c
young, poisson = 100.0, 0.25          # GPa, dimensionless
T_use, E_act = 400.0, 4.0             # K, eV
kT = kB * T
a = density ** (-1 / 3)
kappa = density * omega * a**2 / 6


def f(c):
    return density * (omega * c * (1 - c)
                      + kT * (c * np.log(c) + (1 - c) * np.log(1 - c)))


def f1(c):
    return density * (omega * (1 - 2 * c) + kT * np.log(c / (1 - c)))


def f2(c, temp=T):
    return density * (-2 * omega + kB * temp / (c * (1 - c)))


def mobility(c):
    return D * c * (1 - c) / (density * kT)


def rate(q, c=c0):
    return -mobility(c) * q**2 * (f2(c) + 2 * kappa * q**2)


curv, M0 = f2(c0), mobility(c0)
q_c = np.sqrt(-curv / (2 * kappa))
q_m = np.sqrt(-curv / (4 * kappa))
lam_m = 4 * np.pi * np.sqrt(kappa / -curv)
R_max = M0 * curv**2 / (8 * kappa)

# Curvature of f and spinodal limits against differences of f itself
h = 1e-3
c_low = 0.5 * (1 - np.sqrt(1 - 2 * kT / omega))
for c in (c0, c_low):
    second_difference = (f(c + h) - 2 * f(c) + f(c - h)) / h**2
    expected = curv if c == c0 else 0.0
    assert abs(second_difference - expected) < 0.01

# Periodic box holding eight fastest wavelengths
N, waves = 96, 8
box = waves * lam_m
x = np.arange(N) * box / N
k = 2 * np.pi * np.fft.rfftfreq(N, box / N)
k[-1] = 0.0                           # odd derivative of Nyquist mode


def ddx(y):
    return np.fft.irfft(1j * k * np.fft.rfft(y), N)


def potential(c):
    return f1(c) - 2 * kappa * ddx(ddx(c))


def free_energy(c):
    return np.mean(f(c) + kappa * ddx(c)**2) * box


# Functional derivative from differences of the free energy
q1 = 2 * np.pi / box
profile = c0 + 0.1 * np.cos(3 * q1 * x)
trial = np.cos(3 * q1 * x) + np.sin(2 * q1 * x) + 0.5
step = 1e-5
slope = (free_energy(profile + step * trial)
         - free_energy(profile - step * trial)) / (2 * step)
assert abs(slope / (np.mean(potential(profile) * trial) * box) - 1) < 1e-6

# Energy of one wave: negative below the cutoff, positive above
amp = 1e-3
for m in (8, 12):
    change = (free_energy(c0 + amp * np.cos(m * q1 * x))
              - free_energy(c0 + 0 * x)) / box
    formula = amp**2 / 4 * (curv + 2 * kappa * (m * q1)**2)
    assert abs(change / formula - 1) < 1e-3
    assert (change < 0) == (m * q1 < q_c)


# Full nonlinear equation with composition-dependent mobility
def rhs(u, base):
    c = base + u
    mu = f1(c) - 2 * kappa * ddx(ddx(u))
    return ddx(mobility(c) * ddx(mu))


def jacobian(base):
    cols = [(rhs(1e-5 * e, base) - rhs(-1e-5 * e, base)) / 2e-5
            for e in np.eye(N)]
    return np.array(cols).T


rng = np.random.default_rng(4)
modes = np.arange(1, 13)
start = sum(1e-6 * np.cos(m * q1 * x + rng.uniform(0, 2 * np.pi))
            for m in modes)
t_run = 2 / R_max
run = solve_ivp(lambda t, u: rhs(u, c0), (0, t_run), start, method="BDF",
                jac=jacobian(c0), rtol=1e-7, atol=1e-13)
assert run.success
gain = np.abs(np.fft.rfft(run.y[:, -1]))[modes] \
    / np.abs(np.fft.rfft(start))[modes]
measured = np.log(gain) / t_run
rate_error = np.max(np.abs(measured - rate(modes * q1))) / R_max
assert rate_error < 1e-3
assert modes[np.argmax(measured)] == waves
assert abs(measured[waves - 1] / R_max - 1) < 1e-3
assert abs(np.mean(run.y[:, -1])) < 1e-11

# Without noise, every small non-uniform wave decays outside the spinodal
c_out = 0.05
eigs = np.sort(np.linalg.eigvals(jacobian(c_out)).real)[::-1]
assert f2(c_out) > 0 and eigs[0] < 1e-6
assert abs(eigs[2] / rate(q1, c_out) - 1) < 1e-3

# Continuum film with no-flux, zero-gradient faces: threshold thickness
L_c = np.pi / q_c


def film_top_rate(thickness, cells=60):
    lap = (np.diag(-2 * np.ones(cells)) + np.diag(np.ones(cells - 1), 1)
           + np.diag(np.ones(cells - 1), -1))
    lap[0, 0] = lap[-1, -1] = -1
    lap *= (cells / thickness)**2
    return np.linalg.eigvalsh(M0 * (curv * lap - 2 * kappa * lap @ lap))[-1]


assert film_top_rate(0.95 * L_c) < 1e-6
assert film_top_rate(1.05 * L_c) > 1e-3


# Gradient coefficient and lattice dispersion from explicit bonds
def bond_energy(c):
    nxt = np.roll(c, -1)
    in_plane = 4 * c * (1 - c)
    between = c * (1 - nxt) + nxt * (1 - c)
    mixing = kT * (c * np.log(c) + (1 - c) * np.log(1 - c))
    return np.mean(omega / 6 * (in_plane + between) + mixing)


for planes in (5, 60):
    wave = np.cos(2 * np.pi * np.arange(planes) / planes)
    bend = (bond_energy(c0 + h * wave) - 2 * bond_energy(c0 + 0 * wave)
            + bond_energy(c0 - h * wave)) / h**2
    stiffness = 2 * density * bend
    q = 2 * np.pi / (planes * a)
    lattice_q2 = 2 * (1 - np.cos(q * a)) / a**2
    assert abs(stiffness - curv - 2 * kappa * lattice_q2) < 0.01
    if planes == 60:                  # long wave: continuum limit
        assert abs((stiffness - curv) / (2 * kappa * q**2) - 1) < 0.02


def lattice_rate(q):
    s = 2 * (1 - np.cos(q * a)) / a**2
    return -M0 * s * (curv + 2 * kappa * s)


best = minimize_scalar(lambda q: -lattice_rate(q), bounds=(0.1, np.pi / a),
                       method="bounded", options={"xatol": 1e-9})
lam_lattice = 2 * np.pi / best.x
assert abs(best.x - 2 / a * np.arcsin(a * q_m / 2)) < 1e-4

# Coherency strain: minimise elastic energy over the free normal strain
biaxial = young / (1 - poisson)
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
shear = young / (2 * (1 + poisson))
eig = misfit * 0.1                    # stress-free strain for dc = 0.1
elastic = minimize_scalar(lambda e: 1e4 * (
    lame / 2 * (e - 2 * eig)**2 + shear * (e**2 + 2 * eig**2)))
assert abs(elastic.fun / 1e4 / (biaxial * eig**2) - 1) < 1e-6
strain_term = 2 * misfit**2 * biaxial * GPA
curv_coh = curv + strain_term
assert curv_coh < 0
lam_coh = 4 * np.pi * np.sqrt(kappa / -curv_coh)
R_coh = M0 * curv_coh**2 / (8 * kappa)

# Thermal noise: structure factor starting from random site occupation
S0 = c0 * (1 - c0) / density


def structure(q, t):
    R = rate(q)
    return (S0 * np.exp(2 * R * t)
            + M0 * kT * q**2 * np.expm1(2 * R * t) / R)


t_e = 1 / R_max
for q in (q_m, 1.5 * q_m):
    steps, walkers = 400, 40000
    dt = t_e / steps
    amps = np.sqrt(S0) * rng.standard_normal(walkers)
    kick = np.sqrt(2 * M0 * kT * q**2 * dt)
    for _ in range(steps):
        amps += rate(q) * amps * dt + kick * rng.standard_normal(walkers)
    # sampling error of a variance is 0.7 per cent here
    assert abs(np.mean(amps**2) / structure(q, t_e) - 1) < 0.03

dq = q_c / 4000
q_band = (np.arange(4000) + 0.5) * dq
q_wide = (np.arange(8000) + 0.513) * dq
lam_noise = 2 * np.pi / q_wide[np.argmax(structure(q_wide, t_e))]


def band_variance(t):
    return np.sum(q_band**2 * structure(q_band, t)) * dq / (2 * np.pi**2)


# Leading shift of the mean curvature, for small fluctuations only
f4 = density * kT * (2 / c0**3 + 2 / (1 - c0)**3)
nodes, weights = np.polynomial.hermite_e.hermegauss(7)
sigma = 0.02
mean_curv = np.sum(weights * f2(c0 + sigma * nodes)) / np.sum(weights)
assert abs((mean_curv - curv) / (f4 * sigma**2 / 2) - 1) < 0.05
var0, var1 = band_variance(0.0), band_variance(t_e)

# Temperature of use
D_use = D * np.exp(-E_act / kB * (1 / T_use - 1 / T))
M_use = D_use * c0 * (1 - c0) / (density * kB * T_use)
t_use = 8 * kappa / (M_use * f2(c0, T_use)**2)

print("INPUTS (rough model values)")
print(f"anneal temperature            {T:.0f} K")
print(f"thermal energy kT             {kT:.4f} eV")
print(f"cation density n              {density:.1f} nm^-3")
print(f"regular-solution energy       {omega:.2f} eV")
print(f"Hf share of cations c0        {c0:.2f}")
print(f"tracer diffusivity            {D_cm2:.1e} cm^2/s")
print(f"film thickness                {film:.1f} nm")
print("LINEAR THEORY")
print(f"cation spacing a              {a:.4f} nm")
print(f"critical temperature          {omega / (2 * kB):.0f} K")
print(f"spinodal limits in c          {c_low:.3f} {1 - c_low:.3f}")
print(f"f'' at c0                     {curv:.3f} eV/nm^3")
print(f"kappa                         {kappa:.4f} eV/nm")
print(f"mobility M                    {M0:.3e} nm^5/(eV s)")
print(f"cutoff wavenumber q_c         {q_c:.3f} nm^-1")
print(f"fastest wavenumber q_m        {q_m:.3f} nm^-1")
print(f"cutoff wavelength             {2 * np.pi / q_c:.3f} nm")
print(f"fastest wavelength            {lam_m:.3f} nm")
print(f"largest growth rate           {R_max:.4f} s^-1")
print(f"growth time 1/R_max           {t_e:.2f} s")
for c in (0.15, 0.20, 0.30, 0.50):
    lam = 4 * np.pi * np.sqrt(kappa / -f2(c))
    tau = 8 * kappa / (mobility(c) * f2(c)**2)
    print(f"c={c:.2f}: wavelength, time      {lam:.2f} nm, {tau:.1f} s")
print(f"critical film thickness       {L_c:.3f} nm")
print(f"unstable modes across film    {int(film / L_c)}")
print("NONLINEAR RUN, rates divided by R_max: measured, formula")
for m in (4, 8, 11, 12):
    print(f"q/q_m={m / waves:.3f}                   "
          f"{measured[m - 1] / R_max:.4f} {rate(m * q1) / R_max:.4f}")
print(f"largest error / R_max         {rate_error:.1e}")
print("NEGLECTED EFFECTS (rms c and f'' shift hold only while small)")
print(f"misfit per unit c             {misfit:.2f}")
print(f"Young modulus, Poisson ratio  {young:.0f} GPa, {poisson:.2f}")
print(f"strain term added to f''      {strain_term:.3f} eV/nm^3")
print(f"coherent wavelength           {lam_coh:.3f} nm")
print(f"coherent growth time          {1 / R_coh:.1f} s")
print(f"fastest wavelength, lattice   {lam_lattice:.3f} nm")
print(f"S(q) peak at 1/R_max, noise   {lam_noise:.3f} nm")
print(f"rms c in band, t=0            {np.sqrt(var0):.3f}")
print(f"rms c in band, t=1/R_max      {np.sqrt(var1):.3f}")
print(f"f'' shift/|f''|, t=0          {f4 * var0 / 2 / -curv:.3f}")
print(f"f'' shift/|f''|, t=1/R_max    {f4 * var1 / 2 / -curv:.3f}")
print(f"use temperature, activation   {T_use:.0f} K, {E_act:.1f} eV")
print(f"growth time at use            {t_use:.1e} s")
print("all assertions hold")
```

Output:

```
INPUTS (rough model values)
anneal temperature            1273 K
thermal energy kT             0.1097 eV
cation density n              25.0 nm^-3
regular-solution energy       0.45 eV
Hf share of cations c0        0.40
tracer diffusivity            1.0e-16 cm^2/s
film thickness                3.0 nm
LINEAR THEORY
cation spacing a              0.3420 nm
critical temperature          2611 K
spinodal limits in c          0.142 0.858
f'' at c0                     -11.073 eV/nm^3
kappa                         0.2193 eV/nm
mobility M                    8.751e-04 nm^5/(eV s)
cutoff wavenumber q_c         5.025 nm^-1
fastest wavenumber q_m        3.553 nm^-1
cutoff wavelength             1.250 nm
fastest wavelength            1.768 nm
largest growth rate           0.0612 s^-1
growth time 1/R_max           16.35 s
c=0.15: wavelength, time      5.91 nm, 3846.7 s
c=0.20: wavelength, time      2.54 nm, 104.7 s
c=0.30: wavelength, time      1.92 nm, 25.7 s
c=0.50: wavelength, time      1.73 nm, 14.5 s
critical film thickness       0.625 nm
unstable modes across film    4
NONLINEAR RUN, rates divided by R_max: measured, formula
q/q_m=0.500                   0.4375 0.4375
q/q_m=1.000                   1.0000 1.0000
q/q_m=1.375                   0.2068 0.2068
q/q_m=1.500                   -0.5625 -0.5625
largest error / R_max         1.8e-05
NEGLECTED EFFECTS (rms c and f'' shift hold only while small)
misfit per unit c             0.05
Young modulus, Poisson ratio  100 GPa, 0.25
strain term added to f''      4.161 eV/nm^3
coherent wavelength           2.238 nm
coherent growth time          42.0 s
fastest wavelength, lattice   1.645 nm
S(q) peak at 1/R_max, noise   1.622 nm
rms c in band, t=0            0.143
rms c in band, t=1/R_max      0.561
f'' shift/|f''|, t=0          0.103
f'' shift/|f''|, t=1/R_max    1.581
use temperature, activation   400 K, 4.0 eV
growth time at use            6.4e+34 s
all assertions hold
```
